# Stability of a Straight Domain Wall Across a Uniform Disk: a program that tests the result

```python
# Result under test: a straight diameter wall in a uniform disk (energy = sigma*t*length,
# ends free on the rim) has one unstable mode, one rotational zero mode, all others stable.
# Quadratic form: Q[u] = int u'^2 dx - (u(R)^2 + u(-R)^2)/R, with length = 2R + Q/2 + ...
# u: normal displacement, R: disk radius, t: thickness, sigma: wall energy per area.
# Geometry tests use R = 1; the device example uses SI units with nm where named so.
import numpy as np
import sympy as sp
from numpy.polynomial import Polynomial
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import null_space
from scipy.optimize import brentq, minimize
from scipy.special import j1


def wall_ends(p):
    def rim(x):
        return x * x + p(x) ** 2 - 1
    return brentq(rim, -1, 0, xtol=1e-14), brentq(rim, 0, 1, xtol=1e-14)


def wall_length(p):
    left, right = wall_ends(p)
    dp = p.deriv()
    return quad(lambda x: np.sqrt(1 + dp(x) ** 2), left, right,
                epsabs=1e-12, epsrel=1e-12)[0]


# --- second variation from true lengths of clipped curves
shape = Polynomial([0.7, 0.4, -0.5, 0.3])
eps = 5e-3
len_plus, len_minus = wall_length(eps * shape), wall_length(-eps * shape)
first_var = (len_plus - len_minus) / (2 * eps)
q_measured = (len_plus + len_minus - 4) / eps**2
q_formula = quad(lambda x: shape.deriv()(x) ** 2, -1, 1)[0] - shape(1)**2 - shape(-1)**2
assert abs(first_var) < 1e-4
assert abs(q_measured - q_formula) < 1e-3

# --- splitting u = a + b x + w, w = 0 at both ends, for a general sextic
X = sp.symbols('x', real=True)
RS = sp.symbols('R', positive=True)
coef = sp.symbols('c0:7', real=True)
u = sum(c * X**k for k, c in enumerate(coef))
u_right, u_left = u.subs(X, RS), u.subs(X, -RS)
a = (u_right + u_left) / 2
b = (u_right - u_left) / (2 * RS)
w = u - a - b * X
q_direct = sp.integrate(sp.expand(sp.diff(u, X)**2), (X, -RS, RS)) \
    - (u_right**2 + u_left**2) / RS
q_split = sp.integrate(sp.expand(sp.diff(w, X)**2), (X, -RS, RS)) - 2 * a**2 / RS
assert sp.expand(q_direct - q_split) == 0

# --- chord law from end coordinates
for al, be in [(0.3, 0.5), (-0.4, 0.4), (0.9, -0.2)]:
    chord = np.hypot(np.cos(al) + np.cos(be), np.sin(al) - np.sin(be))
    assert abs(chord - 2 * np.cos((al + be) / 2)) < 1e-12


# --- Hessian of the true length of a polygonal wall, rim semi-axes 1 (along) and b_axis
def polygon_hessian(n, b_axis):
    x = np.linspace(-1, 1, n + 1)
    step = 1e-4

    def length(y):
        xs = x.copy()
        xs[0] = -np.sqrt(1 - (y[0] / b_axis) ** 2)
        xs[-1] = np.sqrt(1 - (y[-1] / b_axis) ** 2)
        return np.sum(np.hypot(np.diff(xs), np.diff(y)))

    unit = step * np.eye(n + 1)
    hess = np.zeros((n + 1, n + 1))
    for i in range(n + 1):
        for j in range(i + 1):
            p, m = unit[i] + unit[j], unit[i] - unit[j]
            hess[i, j] = hess[j, i] = (length(p) - length(m) - length(-m)
                                       + length(-p)) / (4 * step**2)
    mass = np.full(n + 1, 2 / n)
    mass[[0, -1]] /= 2
    return hess, mass


def mode_count(eigs):
    return int(np.sum(eigs < -0.01)), int(np.sum(np.abs(eigs) <= 0.01))


hess, mass = polygon_hessian(40, 1.0)
root_mass = np.sqrt(mass)
scaled = hess / np.outer(root_mass, root_mass)
eigs = np.linalg.eigvalsh(scaled)
free_count = mode_count(eigs)
assert free_count == (1, 1)
z_neg = brentq(lambda z: z * np.tanh(z) - 1, 1, 2)
z_even1 = brentq(lambda z: z * np.sin(z) + np.cos(z), np.pi / 2, np.pi)
z_odd1 = brentq(lambda z: np.sin(z) - z * np.cos(z), np.pi, 1.5 * np.pi)
z_even2 = brentq(lambda z: z * np.sin(z) + np.cos(z), 1.5 * np.pi, 2 * np.pi)
theory = np.array([-z_neg**2, 0, z_even1**2, z_odd1**2, z_even2**2])
# tolerance: polygon error grows as eigenvalue squared times spacing squared
assert np.all(np.abs(eigs[:5] - theory) < 0.01 + 0.02 * np.abs(theory))

# --- fixed magnetization removes the instability; smallest Q with end mean 1 is 4
basis = null_space(root_mass[None, :])
fixed_count = mode_count(np.linalg.eigvalsh(basis.T @ scaled @ basis))
assert fixed_count == (0, 1)
rows = np.zeros((3, len(mass)))
rows[0, 0] = rows[1, -1] = 1
rows[2] = mass
kkt = np.block([[hess, rows.T], [rows, np.zeros((3, 3))]])
best = np.linalg.solve(kkt, np.r_[np.zeros(len(mass)), 1, 1, 0])[:len(mass)]
q_fixed = best @ hess @ best
assert abs(q_fixed - 4) < 0.05

# --- elliptical rims: wall on the long axis, then on the short axis
ellipse_counts = []
for b_axis in (0.9, 1.1):
    h_el, m_el = polygon_hessian(40, b_axis)
    ellipse_counts.append(mode_count(np.linalg.eigvalsh(
        h_el / np.sqrt(np.outer(m_el, m_el)))))
    tilt = np.linspace(-1, 1, 41)
    assert abs(tilt @ h_el @ tilt - 2 * (1 - 1 / b_axis**2)) < 1e-3
assert ellipse_counts == [(2, 0), (1, 0)]


# --- random walls that halve the disk are never shorter than the diameter
def area_above(p):
    left, right = wall_ends(p)
    dp = p.deriv()
    curve = quad(lambda x: x * dp(x) - p(x), left, right)[0]
    arc = np.arctan2(p(left), left) % (2 * np.pi) - np.arctan2(p(right), right)
    return 0.5 * (curve + arc)


rng = np.random.default_rng(3)
halving_lengths = []
for _ in range(30):
    c = rng.uniform(-0.2, 0.2, 3)
    offset = brentq(lambda s: area_above(Polynomial([s, *c])) - np.pi / 2, -0.2, 0.2)
    halving_lengths.append(wall_length(Polynomial([offset, *c])))
assert min(halving_lengths) > 2 - 1e-9

# --- wall energy and profile by direct minimization, unit exchange and anisotropy
grid = np.linspace(-10, 10, 201)
dx = grid[1] - grid[0]


def wall_energy(inner):
    th = np.r_[0, inner, np.pi]
    d = np.diff(th)
    energy = np.sum(d**2) / dx + dx * np.sum(np.sin(th)**2)
    return energy, 2 * (d[:-1] - d[1:]) / dx + dx * np.sin(2 * inner)


relaxed = minimize(wall_energy, np.pi * (grid[1:-1] + 10) / 20, jac=True,
                   method='L-BFGS-B',
                   options=dict(maxiter=10000, maxfun=20000, ftol=1e-14, gtol=1e-8))
assert abs(relaxed.fun - 4) < 0.01
assert np.max(np.abs(np.cos(relaxed.x) + np.tanh(grid[1:-1]))) < 0.01

# --- device example: rough values for a CoFeB/MgO perpendicular free layer
R_nm, t_nm, temp = 50.0, 1.2, 300.0
A_ex, K_eff, Ms, field = 15e-12, 0.30e6, 1.0e6, 5e-3
nm, eV = 1e-9, const.e
R, t = R_nm * nm, t_nm * nm
kT = const.k * temp
sigma = 4 * np.sqrt(A_ex * K_eff)
tension = sigma * t
width = np.sqrt(A_ex / K_eff)
width_nm = width / nm
barrier = 2 * R * tension
coherent = K_eff * np.pi * R**2 * t
equal_diameter = 16 * width / np.pi
shift_nm = 10.0


def finite_width_energy(c_nm):
    val = quad(lambda x: 2 * np.sqrt(R_nm**2 - x * x) / np.cosh((x - c_nm) / width_nm)**2,
               -R_nm, R_nm, points=[c_nm], limit=200)[0]
    return 2 * K_eff * t * val * nm**2


# dipolar energy beyond the local part held in K_eff, relative to the uniform disk
def dipolar(c_nm, h, box):
    n = int(round(box / h))
    x = (np.arange(n) - n / 2 + 0.5) * h
    xx, yy = np.meshgrid(x, x, indexing='ij')
    disk = np.clip((R_nm - np.hypot(xx, yy)) / h + 0.5, 0, 1)
    k = 2 * np.pi * np.fft.fftfreq(n, h)
    kx, ky = np.meshgrid(k, k, indexing='ij')
    kk = np.hypot(kx, ky)
    kk[0, 0] = 1e-12
    f = -np.expm1(-kk * t_nm) / (kk * t_nm)

    def power(m):
        return np.abs(np.fft.fft2(m))**2 * h * h / n**2

    p_disk = power(disk)
    p_z = power(disk * np.tanh((xx - c_nm) / width_nm))
    p_y = power(disk / np.cosh((xx - c_nm) / width_nm))
    total = np.sum((f - 1) * (p_z - p_disk)) + np.sum((1 - f) * (ky / kk)**2 * p_y)
    demag = np.sum(f * p_disk) / (np.pi * R_nm**2)
    return 0.5 * const.mu_0 * Ms**2 * t * total * nm**2, demag


dip, demag_grid = dipolar(0, 0.5, 400)
dip_coarse = dipolar(0, 1.0, 400)[0]
dip_big_box = dipolar(0, 1.0, 800)[0]
dip_shifted = dipolar(shift_nm, 0.5, 400)[0]
q = np.linspace(1e-6, 2000, 400001)
qt = q * t_nm / R_nm
demag_hankel = trapezoid(2 * j1(q)**2 / q * -np.expm1(-qt) / qt, q)
assert abs(demag_grid - demag_hankel) < 0.003
assert abs(dip - dip_coarse) < 0.01 * barrier
assert abs(dip_big_box - dip_coarse) < 0.01 * barrier
width_corr = finite_width_energy(0) - barrier
fall_length = tension * 2 * (np.sqrt(R**2 - (shift_nm * nm)**2) - R)
fall_width = finite_width_energy(shift_nm) - finite_width_energy(0)
fall_dip = dip_shifted - dip
assert fall_length < 0 and fall_width + fall_dip < 0

# stray field: exact saddle is a circular arc meeting the rim at right angles
pressure = 2 * Ms * field * t
rho = tension / pressure
psi = np.arctan(R / rho)
lens = rho**2 * psi + R**2 * (np.pi / 2 - psi) - R * rho
drop_exact = barrier - (tension * 2 * rho * psi - pressure * lens)
drop_linear = Ms * field * np.pi * R**2 * t
assert abs(drop_exact / drop_linear - 1) < 0.05

# thermal bending at mid-wall with ends held: variance = kT * length / (4 * tension)
n_seg = 100
stiff = n_seg * (2 * np.eye(n_seg - 1) - np.eye(n_seg - 1, k=1) - np.eye(n_seg - 1, k=-1))
assert abs(np.linalg.inv(stiff)[n_seg // 2 - 1, n_seg // 2 - 1] - 0.25) < 1e-9
bend = np.sqrt(kT * 2 * R / (4 * tension))

print(f"Q of test shape, from true lengths (R=1): {q_measured:.5f}")
print(f"Q of test shape, from formula (R=1): {q_formula:.5f}")
print(f"Free wall: unstable, zero modes: {free_count[0]}, {free_count[1]}")
print(f"Fixed magnetization: unstable, zero modes: {fixed_count[0]}, {fixed_count[1]}")
print(f"Smallest Q at fixed magnetization, a=1, R=1: {q_fixed:.3f}")
print("Ellipse, long-axis wall: unstable, zero modes:", *ellipse_counts[0])
print("Ellipse, short-axis wall: unstable, zero modes:", *ellipse_counts[1])
print(f"Roots z (negative, even, odd, even): {z_neg:.4f} {z_even1:.4f} "
      f"{z_odd1:.4f} {z_even2:.4f}")
print("lambda*R^2, theory:", *[f"{v:.3f}" for v in theory])
print("lambda*R^2, 40-segment polygon:", *[f"{v + 0.0:.3f}" for v in eigs[:5]])
print(f"Shortest of {len(halving_lengths)} random halving walls: "
      f"{min(halving_lengths):.4f} R")
print(f"Minimized wall energy / sqrt(A K): {relaxed.fun:.4f}")
print(f"Disk diameter: {2 * R_nm:.0f} nm")
print(f"Thickness: {t_nm:.1f} nm")
print(f"Exchange stiffness: {A_ex * 1e12:.0f} pJ/m")
print(f"Effective anisotropy: {K_eff / 1e6:.2f} MJ/m3")
print(f"Magnetization: {Ms / 1e6:.1f} MA/m")
print(f"Temperature: {temp:.0f} K")
print(f"Thermal energy kT: {kT / eV * 1e3:.2f} meV")
print(f"Wall parameter sqrt(A/K): {width_nm:.2f} nm")
print(f"Wall width pi*sqrt(A/K): {np.pi * width_nm:.1f} nm")
print(f"Wall energy sigma: {sigma * 1e3:.3f} mJ/m2")
print(f"Line tension sigma*t: {tension * nm / eV * 1e3:.2f} meV/nm")
print(f"Wall barrier: {barrier / eV:.3f} eV = {barrier / kT:.1f} kT")
print(f"Coherent-rotation barrier K*V: {coherent / eV:.2f} eV")
print(f"Diameter where both barriers agree: {equal_diameter / nm:.1f} nm")
print(f"Finite-width correction to barrier: {width_corr / eV:.3f} eV")
print(f"Non-local dipolar correction: {dip / eV:.3f} eV")
print(f"  shift, mesh 1.0 to 0.5 nm: {(dip - dip_coarse) / eV * 1e3:.2f} meV")
print(f"  shift, box 400 to 800 nm: {(dip_big_box - dip_coarse) / eV * 1e3:.2f} meV")
print(f"Disk demagnetizing factor, grid: {demag_grid:.4f}")
print(f"Disk demagnetizing factor, integral: {demag_hankel:.4f}")
print(f"Barrier with both corrections: {(barrier + width_corr + dip) / eV:.3f} eV")
print(f"Wall shift used for downhill test: {shift_nm:.0f} nm")
print(f"  energy change, length model: {fall_length / eV * 1e3:.1f} meV")
print(f"  energy change, finite width: {fall_width / eV * 1e3:.1f} meV")
print(f"  dipolar part of the change: {fall_dip / eV * 1e3:.1f} meV")
print(f"  finite width plus dipolar: {(fall_width + fall_dip) / eV * 1e3:.1f} meV")
print(f"Stray field: {field * 1e3:.0f} mT")
print(f"  saddle arc radius: {rho / nm:.0f} nm")
print(f"  barrier drop, exact arc: {drop_exact / eV:.3f} eV")
print(f"  barrier drop, linear estimate: {drop_linear / eV:.3f} eV")
print(f"Thermal bending at mid-wall, rms: {bend / nm:.2f} nm")
print(f"Energy for 1 nm diameter difference: {tension * nm / kT:.2f} kT")
print("OK")
```

Printed output:

```
Q of test shape, from true lengths (R=1): 0.73063
Q of test shape, from formula (R=1): 0.73067
Free wall: unstable, zero modes: 1, 1
Fixed magnetization: unstable, zero modes: 0, 1
Smallest Q at fixed magnetization, a=1, R=1: 4.004
Ellipse, long-axis wall: unstable, zero modes: 2 0
Ellipse, short-axis wall: unstable, zero modes: 1 0
Roots z (negative, even, odd, even): 1.1997 2.7984 4.4934 6.1213
lambda*R^2, theory: -1.439 0.000 7.831 20.191 37.470
lambda*R^2, 40-segment polygon: -1.438 0.000 7.812 20.089 37.147
Shortest of 30 random halving walls: 2.0011 R
Minimized wall energy / sqrt(A K): 3.9994
Disk diameter: 100 nm
Thickness: 1.2 nm
Exchange stiffness: 15 pJ/m
Effective anisotropy: 0.30 MJ/m3
Magnetization: 1.0 MA/m
Temperature: 300 K
Thermal energy kT: 25.85 meV
Wall parameter sqrt(A/K): 7.07 nm
Wall width pi*sqrt(A/K): 22.2 nm
Wall energy sigma: 8.485 mJ/m2
Line tension sigma*t: 63.55 meV/nm
Wall barrier: 6.355 eV = 245.8 kT
Coherent-rotation barrier K*V: 17.65 eV
Diameter where both barriers agree: 36.0 nm
Finite-width correction to barrier: -0.053 eV
Non-local dipolar correction: -0.158 eV
  shift, mesh 1.0 to 0.5 nm: 9.63 meV
  shift, box 400 to 800 nm: 3.67 meV
Disk demagnetizing factor, grid: 0.9589
Disk demagnetizing factor, integral: 0.9594
Barrier with both corrections: 6.144 eV
Wall shift used for downhill test: 10 nm
  energy change, length model: -128.4 meV
  energy change, finite width: -132.1 meV
  dipolar part of the change: 16.1 meV
  finite width plus dipolar: -116.0 meV
Stray field: 5 mT
  saddle arc radius: 849 nm
  barrier drop, exact arc: 0.287 eV
  barrier drop, linear estimate: 0.294 eV
Thermal bending at mid-wall, rms: 3.19 nm
Energy for 1 nm diameter difference: 2.46 kT
OK
```
